# Transmission eigenchannels from the Green function and lead broadenings: verification in Python

```python
"""Transmission eigenchannels of a two-terminal device.

Result under test: with G = (E - H - Sigma_L - Sigma_R)^-1,
Gamma_a = i(Sigma_a - Sigma_a^dagger) = W_a W_a^dagger and t = W_R^dagger G W_L,
the eigenvalues tau of t^dagger t lie in [0, 1] and add up to the Caroli
transmission Tr[Gamma_R G Gamma_L G^dagger].

Symbols: E energy from the band edge (eV), H device Hamiltonian (eV),
Sigma_a lead self-energies, Gamma_a broadenings, hop = hbar^2/(2 m a^2) the
grid hopping energy, a the grid spacing, chi transverse lead modes,
lam = exp(i k a) the longitudinal phase factor of a lead mode.
Example: effective-mass ribbon with a single out-of-plane subband, a rough
model of thin InSe flakes (up to about six layers at the energy used).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import sqrtm

WIDTH, LENGTH, SPACING = 15.0, 20.0, 0.5      # nm
MASS = 0.14                                   # rough, in electron masses
ENERGY = 0.15                                 # eV
HILL, RADIUS, HILL_Y = 0.30, 2.0, 5.0         # eV, nm, nm


def dag(m):
    return m.conj().T


def hopping(a, mass=MASS):
    return sc.hbar**2 / (2 * mass * sc.m_e * (a * 1e-9)**2) / sc.e


def hill(a, height=HILL):
    x = a * np.arange(1, round(LENGTH / a))
    y = a * np.arange(1, round(WIDTH / a))
    r2 = (x[:, None] - LENGTH / 2)**2 + (y[None, :] - HILL_Y)**2
    return height * np.exp(-r2 / (2 * RADIUS**2))


def column_hamiltonian(ny, hop):
    return 4 * hop * np.eye(ny) - hop * (np.eye(ny, k=1) + np.eye(ny, k=-1))


def lead_modes(E, ny, hop):
    n = np.arange(1, ny + 1)
    chi = np.sqrt(2 / (ny + 1)) * np.sin(np.pi * np.outer(n, n) / (ny + 1))
    eps = 2 * hop * (1 - np.cos(np.pi * n / (ny + 1)))
    c = (1 - (E - eps) / (2 * hop)).astype(complex)
    s = np.sqrt(c * c - 1)
    lam = np.where(abs(c - s) < 1 - 1e-12, c - s, c + s)
    return chi, eps, lam


def self_energy(E, ny, hop):
    chi, _, lam = lead_modes(E, ny, hop)
    return (chi * (-hop * lam)) @ chi.T


def factor(gamma, cut=1e-10):
    vals, vecs = np.linalg.eigh(gamma)
    keep = vals > cut
    return vecs[:, keep] * np.sqrt(vals[keep])


def corner_green(E, V, hop, sigma):
    """Block of G from the first to the last grid column, by recursion."""
    nx, ny = V.shape
    h0, one = column_hamiltonian(ny, hop), np.eye(ny)
    g = corner = None
    for j in range(nx):
        m = E * one - h0 - np.diag(V[j]) + 0j
        m -= sigma if j == 0 else hop**2 * g
        if j == nx - 1:
            m -= sigma
        g = np.linalg.inv(m)
        corner = g if j == 0 else -hop * g @ corner
    return corner


def eigenchannels(E, V, hop):
    """Return tau (descending), channel vectors, mode weights, Caroli trace."""
    ny = V.shape[1]
    sigma = self_energy(E, ny, hop)
    gamma = 1j * (sigma - dag(sigma))
    gc = corner_green(E, V, hop, sigma)
    caroli = np.trace(gamma @ gc @ gamma @ dag(gc)).real
    W = factor(gamma)
    if W.shape[1] == 0:
        return np.zeros(0), None, None, caroli
    t = dag(W) @ gc @ W
    tau, U = np.linalg.eigh(dag(t) @ t)
    tau, U = tau[::-1], U[:, ::-1]
    chi = lead_modes(E, ny, hop)[0]
    weights = abs(chi.T @ (W / np.linalg.norm(W, axis=0)) @ U)**2
    assert tau.min() > -1e-9 and tau.max() < 1 + 1e-8
    assert abs(tau.sum() - caroli) < 1e-8
    return tau, U, weights, caroli


def wave_matching(E, V, hop):
    """Scattering matrix from lead waves alone: no G, no Gamma."""
    nx, ny = V.shape
    N = nx * ny
    chi, eps, lam = lead_modes(E, ny, hop)
    is_open = eps < E
    speed = 2 * hop * lam.imag[is_open]
    incoming = np.zeros((ny, is_open.sum()))
    incoming[is_open] = np.diag(1 / np.sqrt(speed))
    A = (E * np.eye(ny) - column_hamiltonian(ny, hop)) @ chi
    L, D, R = slice(0, ny), slice(ny, ny + N), slice(ny + N, N + 2 * ny)
    first, last = slice(ny, 2 * ny), slice(N, N + ny)
    M = np.zeros((N + 2 * ny, N + 2 * ny), complex)
    rhs = np.zeros((N + 2 * ny, is_open.sum()), complex)
    M[D, D] = E * np.eye(N) - device_hamiltonian(V, hop)
    M[L, L] = M[R, R] = A + hop * chi * lam
    M[L, first] = M[R, last] = hop * np.eye(ny)
    M[first, L] = M[last, R] = hop * chi
    rhs[L] = -(A + hop * chi / lam) @ incoming
    rhs[first] = -hop * chi @ incoming
    sol = np.linalg.solve(M, rhs)
    t = np.sqrt(speed)[:, None] * sol[R][is_open]
    r = np.sqrt(speed)[:, None] * sol[L][is_open]
    return t, r, sol[D]


def device_hamiltonian(V, hop):
    nx, ny = V.shape
    H = np.kron(np.eye(nx), column_hamiltonian(ny, hop))
    H -= hop * np.kron(np.eye(nx, k=1) + np.eye(nx, k=-1), np.eye(ny))
    return H + np.diag(V.ravel())


# ---- general identities on random complex matrices (no time reversal) ----
rng = np.random.default_rng(7)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


for trial in range(50):
    B = random_complex(6, 6)
    H6 = (B + dag(B)) / 2
    WL, WR, WP = (0.6 * random_complex(6, k) for k in (2, 3, 1))
    GL, GR = WL @ dag(WL), WR @ dag(WR)
    for absorb in (0, 1):
        GP = absorb * WP @ dag(WP)
        G6 = np.linalg.inv(0.3 * np.eye(6) - H6 + 0.5j * (GL + GR + GP))
        t6 = dag(WR) @ G6 @ WL
        r6 = np.eye(2) - 1j * dag(WL) @ G6 @ WL
        loss = dag(WL) @ dag(G6) @ GP @ G6 @ WL
        assert np.allclose(dag(r6) @ r6 + dag(t6) @ t6 + loss, np.eye(2), atol=1e-9)
        tau6 = np.linalg.eigvalsh(dag(t6) @ t6)
        assert tau6.min() > -1e-10 and tau6.max() < 1 + 1e-10
        forward = np.trace(GR @ G6 @ GL @ dag(G6)).real
        backward = np.trace(GL @ G6 @ GR @ dag(G6)).real
        assert abs(tau6.sum() - forward) < 1e-9
        if absorb == 0:
            assert abs(forward - backward) < 1e-9
            root = sqrtm(GL + 1e-14 * np.eye(6))
            big = np.linalg.eigvalsh(root @ dag(G6) @ GR @ G6 @ root)
            # the tiny shift keeps the root regular; the tolerances allow for rounding
            assert np.allclose(big[-2:], tau6, atol=1e-5)
            assert abs(big[:-2]).max() < 1e-5
        elif trial == 0:
            asymmetry = abs(forward - backward)
            assert asymmetry > 1e-4

# ---- lead self-energy against a lead built layer by layer ----
hop = hopping(SPACING)
V = hill(SPACING)
nx, ny = V.shape
h0 = column_hamiltonian(ny, hop)
z = ENERGY + 0.005j
g = np.linalg.inv(z * np.eye(ny) - h0)
for _ in range(1500):
    g = np.linalg.inv(z * np.eye(ny) - h0 - hop**2 * g)
assert np.allclose(hop**2 * g, self_energy(z, ny, hop), atol=1e-8)

# ---- full Green function of the example ----
tau, U, weights, caroli = eigenchannels(ENERGY, V, hop)
sigma = self_energy(ENERGY, ny, hop)
gamma = 1j * (sigma - dag(sigma))
N = nx * ny
M = ENERGY * np.eye(N) - device_hamiltonian(V, hop) + 0j
M[:ny, :ny] -= sigma
M[-ny:, -ny:] -= sigma
G = np.linalg.inv(M)
assert np.allclose(G[-ny:, :ny], corner_green(ENERGY, V, hop, sigma), atol=1e-8)
spectral = G[:, :ny] @ gamma @ dag(G[:, :ny]) + G[:, -ny:] @ gamma @ dag(G[:, -ny:])
assert np.allclose(1j * (G - dag(G)), spectral, atol=1e-8)

subbands = np.linalg.eigvalsh(h0 - 2 * hop * np.eye(ny))
n_open = int((subbands < ENERGY).sum())
W = factor(gamma)
assert W.shape[1] == n_open == len(tau)

# ---- channel states: same diagonal current through every cross-section ----
psi = G[:, :ny] @ W @ U
cols = psi.reshape(nx, ny, n_open)
current_error = 0.0
for j in range(nx - 1):
    overlap = dag(cols[j]) @ cols[j + 1]
    J = -1j * hop * (overlap - dag(overlap))
    current_error = max(current_error, abs(J - np.diag(tau)).max())
assert current_error < 1e-8

# ---- independent road: wave matching ----
t_wave, r_wave, psi_wave = wave_matching(ENERGY, V, hop)
_, sing, Vh = np.linalg.svd(t_wave)
match_error = abs(sing**2 - tau).max()
assert match_error < 1e-8
assert np.allclose(dag(t_wave) @ t_wave + dag(r_wave) @ r_wave, np.eye(n_open), atol=1e-8)
assert np.allclose(abs(Vh.T)**2, weights[:n_open], atol=1e-6)
assert np.allclose(abs(psi_wave @ dag(Vh))**2, abs(psi)**2, atol=1e-6)
mode_table = abs(t_wave)**2
mode_T = mode_table.sum(axis=0)
assert mode_T.max() <= tau[0] + 1e-9 and mode_T.min() >= tau[-1] - 1e-9

# ---- limiting cases ----
clean = eigenchannels(ENERGY, 0 * V, hop)[0]
assert np.allclose(clean, 1, atol=1e-8)
x = SPACING * np.arange(1, nx + 1)
wall = 0.12 * np.exp(-(x - LENGTH / 2)**2 / (2 * RADIUS**2))
wall_weights = eigenchannels(ENERGY, np.outer(wall, np.ones(ny)), hop)[2]
assert wall_weights.max(axis=0).min() > 1 - 1e-8      # no mode mixing
assert weights.max(axis=0).min() < 0.99               # hill mixes modes

# ---- size of what the model leaves out ----
kT = sc.k * 300 / sc.e


def thermal_average(points):
    u = (np.arange(points) + 0.5) / points
    return np.mean([eigenchannels(e, V, hop)[3]
                    for e in ENERGY + kT * np.log((1 - u) / u)])


warm, warm_coarse = thermal_average(160), thermal_average(80)
assert abs(warm - warm_coarse) < 0.03
fine = eigenchannels(ENERGY, hill(SPACING / 2), hopping(SPACING / 2))
GAP = 1.4                                     # eV, rough
heavy_mass = MASS * (1 + ENERGY / GAP)
heavy = eigenchannels(ENERGY, V, hopping(SPACING, heavy_mass))[3]
low = eigenchannels(ENERGY, hill(SPACING, 0.8 * HILL), hop)[3]
high = eigenchannels(ENERGY, hill(SPACING, 1.2 * HILL), hop)[3]
k_wave = np.sqrt(2 * MASS * sc.m_e * ENERGY * sc.e) / sc.hbar       # 1/m
density = MASS * sc.m_e * ENERGY * sc.e / (np.pi * sc.hbar**2) * 1e-4
RASHBA = 0.01                                 # eV nm, rough


def row(values, digits=4):
    return "  ".join(f"{v:.{digits}f}" for v in values)


print(f"ribbon width {WIDTH} nm, device length {LENGTH} nm, grid {SPACING} nm")
print(f"grid columns {nx}, sites per column {ny}, device sites {N}")
print(f"effective mass {MASS} m0 (rough), hopping energy {hop:.4f} eV")
print(f"hill height {HILL} eV, radius parameter {RADIUS} nm")
print(f"hill centre: x = {LENGTH / 2} nm, y = {HILL_Y} nm")
print(f"carrier energy {ENERGY} eV, wavelength {2e9 * np.pi / k_wave:.2f} nm")
print(f"wide-sheet density at this energy {density:.2e} cm^-2")
print("lowest four subband edges (eV):", row(subbands[:4]))
print("open modes:", n_open)
print("broadenings of modes 1,2,3 (eV):",
      row(np.sort(np.linalg.eigvalsh(gamma))[::-1][:n_open]))
print("mode-to-mode transmission, row = outgoing, column = incoming:")
for line in mode_table:
    print("   ", row(line))
print("transmission of incoming lead modes 1,2,3:", row(mode_T))
print("eigenchannel transmissions tau:", row(tau, 6))
print(f"sum of tau        {tau.sum():.6f}")
print(f"Caroli trace      {caroli:.6f}")
print(f"wave-matching sum {mode_T.sum():.6f}")
print(f"largest difference in tau, wave matching: {match_error:.1e}")
print(f"largest current-matrix error over all cuts: {current_error:.1e}")
for l in range(n_open):
    print(f"channel {l + 1}: weights of incoming modes 1,2,3:",
          row(weights[:n_open, l]))
quantum = 2 * sc.e**2 / sc.h * 1e6
print(f"conductance quantum with spin {quantum:.3f} uS")
print(f"conductance {quantum * caroli:.2f} uS = {1e3 / (quantum * caroli):.3f} kOhm")
for e in (0.03, 0.08, 0.12, 0.18, 0.22):
    res = eigenchannels(e, V, hop)
    print(f"E = {e:.2f} eV: tau = {row(res[0])}; Caroli {res[3]:.4f}")
print(f"random test with absorber: |forward - backward| = {asymmetry:.4f}")
print(f"Caroli value averaged at 300 K: {warm:.3f} (half the points: {warm_coarse:.3f})")
print(f"grid halved: Caroli {fine[3]:.4f}, tau = {row(fine[0])}")
print(f"nonparabolic mass {heavy_mass:.3f} m0 (rough gap {GAP} eV): Caroli {heavy:.4f}")
print(f"hill 20% lower: Caroli {low:.4f}; 20% higher: {high:.4f}")
for label, mobility in (("300 K", 1e3), ("few K", 1e4)):
    path = sc.hbar * k_wave * mobility * 1e-4 / sc.e * 1e9
    print(f"mean free path, {label}, rough mobility {mobility:.0f} cm2/Vs: {path:.0f} nm")
print(f"wide-sheet Rashba splitting for rough {RASHBA} eV nm: {2e3 * RASHBA * k_wave * 1e-9:.1f} meV")
print("verified")
```

Printed output:

```
ribbon width 15.0 nm, device length 20.0 nm, grid 0.5 nm
grid columns 39, sites per column 29, device sites 1131
effective mass 0.14 m0 (rough), hopping energy 1.0886 eV
hill height 0.3 eV, radius parameter 2.0 nm
hill centre: x = 10.0 nm, y = 5.0 nm
carrier energy 0.15 eV, wavelength 8.46 nm
wide-sheet density at this energy 8.77e+12 cm^-2
lowest four subband edges (eV): 0.0119  0.0476  0.1066  0.1882
open modes: 3
broadenings of modes 1,2,3 (eV): 0.7630  0.6599  0.4328
mode-to-mode transmission, row = outgoing, column = incoming:
    0.0756  0.3848  0.1320
    0.3848  0.0998  0.0169
    0.1320  0.0169  0.0737
transmission of incoming lead modes 1,2,3: 0.5924  0.5015  0.2227
eigenchannel transmissions tau: 0.999991  0.285380  0.031142
sum of tau        1.316513
Caroli trace      1.316513
wave-matching sum 1.316513
largest difference in tau, wave matching: 2.6e-15
largest current-matrix error over all cuts: 2.0e-15
channel 1: weights of incoming modes 1,2,3: 0.4829  0.4517  0.0654
channel 2: weights of incoming modes 1,2,3: 0.3671  0.1288  0.5041
channel 3: weights of incoming modes 1,2,3: 0.1500  0.4195  0.4305
conductance quantum with spin 77.481 uS
conductance 102.00 uS = 9.803 kOhm
E = 0.03 eV: tau = 0.0418; Caroli 0.0418
E = 0.08 eV: tau = 0.9902  0.0018; Caroli 0.9920
E = 0.12 eV: tau = 0.9999  0.0363  0.0038; Caroli 1.0400
E = 0.18 eV: tau = 1.0000  0.8551  0.1391; Caroli 1.9942
E = 0.22 eV: tau = 1.0000  0.9903  0.5337  0.0094; Caroli 2.5334
random test with absorber: |forward - backward| = 0.2345
Caroli value averaged at 300 K: 1.518 (half the points: 1.519)
grid halved: Caroli 1.3023, tau = 1.0000  0.2723  0.0300
nonparabolic mass 0.155 m0 (rough gap 1.4 eV): Caroli 1.5309
hill 20% lower: Caroli 1.6220; 20% higher: 1.1602
mean free path, 300 K, rough mobility 1000 cm2/Vs: 49 nm
mean free path, few K, rough mobility 10000 cm2/Vs: 489 nm
wide-sheet Rashba splitting for rough 0.01 eV nm: 14.8 meV
verified
```
